# How precisely does one image give the variance of interface roughness?: test program

```python
"""
Result under test: for Gaussian heights h(r) with known mean zero and covariance
    C(r) = Delta^2 exp(-r^2 / Lambda^2),
the image average V of h^2 over a large square of side L has the relative
standard deviation
    std(V) / Delta^2 = sqrt(pi) Lambda / L.
Delta: rms height; Lambda: correlation length; L: image side.
For any L the relative error is sqrt(2) J, with a = sqrt(2) L / Lambda and
    J = sqrt(pi) erf(a) / a - (1 - exp(-a^2)) / a^2.
All lengths are in nm.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.special import erf

rms_height = 0.3
corr_length = 2.0
side = 100.0
blur_width = 1.0
noise_rms = 0.03
silicon_step = physical_constants["lattice parameter of silicon"][0] * 1e9 / 4
true_variance = rms_height**2


def large_image_error(ratio):
    """Simple law; ratio = L / Lambda."""
    return np.sqrt(np.pi) / ratio


def finite_image_error(ratio):
    """Closed form for any ratio = L / Lambda."""
    a = np.sqrt(2) * ratio
    j = np.sqrt(np.pi) * erf(a) / a - (1 - np.exp(-a**2)) / a**2
    return np.sqrt(2) * j


def quadrature_error(ratio, nodes=400):
    """Direct double integral of the squared covariance over the image."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    x, w = 0.5 * ratio * x, 0.5 * w
    squared_cov = np.exp(-(x[:, None] - x[None, :])**2)**2
    return np.sqrt(2) * (w @ squared_cov @ w)


def pixel_error(ratio, pixels_per_side):
    """Error of the plain pixel average, summed over all pixel pairs."""
    x = (np.arange(pixels_per_side) + 0.5) * ratio / pixels_per_side
    squared_cov = np.exp(-(x[:, None] - x[None, :])**2)**2
    return np.sqrt(2) * squared_cov.mean()


# Fourth moment of two correlated Gaussian heights, by Gauss-Hermite quadrature
z, wz = np.polynomial.hermite_e.hermegauss(12)
wz = wz / wz.sum()
for c in (0.0, 0.35, -0.6, 0.9):
    h1 = z[:, None]
    h2 = c * z[:, None] + np.sqrt(1 - c**2) * z[None, :]
    covariance_of_squares = np.sum(np.outer(wz, wz) * h1**2 * h2**2) - 1
    assert abs(covariance_of_squares - 2 * c**2) < 1e-10

# Closed form for finite images, its edge correction and its small-image limit
for ratio in (0.5, 1.0, 3.0, 10.0, 50.0):
    assert abs(finite_image_error(ratio) / quadrature_error(ratio) - 1) < 1e-9
for ratio in (10.0, 50.0):
    edge = (1 - quadrature_error(ratio) / large_image_error(ratio)) * ratio
    assert abs(edge - 1 / np.sqrt(2 * np.pi)) < 1e-6
assert abs(quadrature_error(0.01) - np.sqrt(2)) < 1e-3

# Simulated images: correlated Gaussian heights on a grid of half Lambda
rng = np.random.default_rng(12345)
ratio = side / corr_length
n = 100
x = (np.arange(n) + 0.5) * side / n
cov_1d = np.exp(-(x[:, None] - x[None, :])**2 / corr_length**2)
eigenvalues, vectors = np.linalg.eigh(cov_1d)
root = vectors * np.sqrt(np.clip(eigenvalues, 0, None))
tilt = x - x.mean()
tilt = tilt / np.sqrt(np.mean(tilt**2))
variances, mean_part, plane_part = [], [], []
batches, batch_size = 20, 300
for batch in range(batches):
    white = rng.standard_normal((batch_size, n, n))
    h = rms_height * (root @ white @ root.T)
    variances.append(np.mean(h**2, axis=(1, 2)))
    mean_h = h.mean(axis=(1, 2))
    slope_x = h.mean(axis=2) @ tilt / n
    slope_y = h.mean(axis=1) @ tilt / n
    mean_part.append(mean_h**2)
    plane_part.append(mean_h**2 + slope_x**2 + slope_y**2)
    if batch == 0:
        noisy = h + noise_rms * rng.standard_normal(h.shape)
        noise_added = np.mean(noisy**2) - np.mean(h**2)
variances = np.concatenate(variances)
images = variances.size
simulated_error = variances.std(ddof=1) / true_variance
simulated_rms_error = np.sqrt(variances).std(ddof=1) / rms_height
simulated_mean_bias = np.mean(mean_part) / true_variance
simulated_plane_bias = np.mean(plane_part) / true_variance

error = large_image_error(ratio)
coverage = np.mean(np.abs(variances / true_variance - 1) < error)
mean_bias = np.pi / ratio**2
# Sampling scatter of a standard deviation from 6000 images is about 1 percent
assert abs(simulated_error / error - 1) < 0.05
assert abs(simulated_rms_error / (error / 2) - 1) < 0.05
assert abs(variances.mean() / true_variance - 1) < 5 * error / np.sqrt(images)
assert abs(coverage - erf(1 / np.sqrt(2))) < 0.03
# Sampling scatter of 1 to 2 percent plus edge terms of a few percent
assert abs(simulated_mean_bias / mean_bias - 1) < 0.12
assert abs(simulated_plane_bias / (3 * mean_bias) - 1) < 0.12
assert abs(noise_added / noise_rms**2 - 1) < 0.06

# For the Gaussian covariance, pixels finer than Lambda bring almost nothing
assert abs(pixel_error(ratio, 50) / pixel_error(ratio, 400) - 1) < 0.03
assert pixel_error(ratio, 25) > 1.3 * pixel_error(ratio, 400)

# Linear Gaussian blur: variance factor and new correlation length
blur_factor = corr_length**2 / (corr_length**2 + 2 * blur_width**2)
blurred_length = np.sqrt(corr_length**2 + 2 * blur_width**2)
t = np.linspace(-7 * blur_width, 7 * blur_width, 401)
kernel = np.exp(-t**2 / blur_width**2)
kernel = kernel / kernel.sum()


def blurred_cov_1d(lag):
    distance = t[:, None] - t[None, :] + lag
    return kernel @ np.exp(-distance**2 / corr_length**2) @ kernel


assert abs(blurred_cov_1d(0.0)**2 - blur_factor) < 1e-8
lag_ratio = blurred_cov_1d(1.7) / blurred_cov_1d(0.0)
assert abs(lag_ratio - np.exp(-1.7**2 / blurred_length**2)) < 1e-8

# Heights rounded to whole atomic steps, with a generic offset of the mean
step_excess = silicon_step**2 / 12
offset = 0.3 * silicon_step
k = np.arange(-60, 61)
upper = ((k + 0.5) * silicon_step - offset) / (rms_height * np.sqrt(2))
lower = ((k - 0.5) * silicon_step - offset) / (rms_height * np.sqrt(2))
probability = 0.5 * (erf(upper) - erf(lower))
rounded_variance = np.sum(probability * (k * silicon_step - offset)**2)
assert abs(rounded_variance - true_variance - step_excess) < 1e-9

# Exponential covariance exp(-sqrt(2) r / Lambda), by integration over lags
g, wg = np.polynomial.legendre.leggauss(300)
u, wu = 5 * (g + 1), 5 * wg
weight = wu * (1 - u / ratio)
distance = np.hypot(u[:, None], u[None, :])
lag_integral = 4 * weight @ np.exp(-2 * np.sqrt(2) * distance) @ weight
exponential_error = np.sqrt(2 * lag_integral) / ratio
exponential_law = np.sqrt(np.pi / 2) / ratio
assert abs(exponential_error / exponential_law - 1) < 0.015

patches = 2 / error**2
print(f"rms height Delta: {rms_height:.2f} nm")
print(f"correlation length Lambda: {corr_length:.1f} nm")
print(f"image side L: {side:.0f} nm")
print(f"ratio L/Lambda: {ratio:.0f}")
print(f"true height variance: {true_variance:.4f} nm^2")
print(f"relative error of variance, large-image law: {100*error:.3f} %")
print(f"relative error of variance, finite L: {100*finite_image_error(ratio):.3f} %")
print(f"standard error of variance: {error*true_variance:.5f} nm^2")
print(f"relative error of rms height: {50*error:.3f} %")
print(f"standard error of rms height: {0.5*error*rms_height:.5f} nm")
print(f"independent patches: {patches:.0f}")
print(f"area of one patch: {side**2/patches:.3f} nm^2")
print(f"side for 1 % error of variance: {np.sqrt(np.pi)*corr_length/0.01:.1f} nm")
print(f"simulated images: {images}")
print(f"simulated relative error of variance: {100*simulated_error:.2f} %")
print(f"simulated relative error of rms height: {100*simulated_rms_error:.2f} %")
print(f"simulated share within one standard error: {100*coverage:.1f} %")
for r in (1, 3, 10, 50):
    print(f"L/Lambda = {r}: finite-L error {100*finite_image_error(r):.2f} %, "
          f"large-image law {100*large_image_error(r):.2f} %")
for pixels in (25, 50, 100, 400):
    print(f"{pixels} pixels per side, spacing {side/pixels:.2f} nm: "
          f"true error {100*pixel_error(ratio, pixels):.2f} %, "
          f"if independent {100*np.sqrt(2)/pixels:.2f} %")
print(f"bias from subtracting image mean: {-100*mean_bias:.3f} %")
print(f"bias from subtracting fitted plane: {-300*mean_bias:.3f} %")
print(f"simulated mean-subtraction bias: {-100*simulated_mean_bias:.3f} %")
print(f"simulated plane-subtraction bias: {-100*simulated_plane_bias:.3f} %")
print(f"blur width w: {blur_width:.1f} nm")
print(f"bias from blur: {100*(blur_factor-1):.1f} %")
print(f"correlation length after blur: {blurred_length:.3f} nm")
print(f"relative error after blur: {100*large_image_error(side/blurred_length):.2f} %")
print(f"instrument noise: {noise_rms:.2f} nm rms")
print(f"bias from instrument noise: {100*noise_rms**2/true_variance:.2f} %")
print(f"silicon (001) step height a/4: {silicon_step:.4f} nm")
print(f"bias from rounding to atomic steps: {100*step_excess/true_variance:.2f} %")
print(f"exponential covariance, large-image law: {100*exponential_law:.3f} %")
print(f"exponential covariance, finite L: {100*exponential_error:.3f} %")
print("done: every assertion held")
```

Running it gives:

```
rms height Delta: 0.30 nm
correlation length Lambda: 2.0 nm
image side L: 100 nm
ratio L/Lambda: 50
true height variance: 0.0900 nm^2
relative error of variance, large-image law: 3.545 %
relative error of variance, finite L: 3.517 %
standard error of variance: 0.00319 nm^2
relative error of rms height: 1.772 %
standard error of rms height: 0.00532 nm
independent patches: 1592
area of one patch: 6.283 nm^2
side for 1 % error of variance: 354.5 nm
simulated images: 6000
simulated relative error of variance: 3.46 %
simulated relative error of rms height: 1.73 %
simulated share within one standard error: 69.9 %
L/Lambda = 1: finite-L error 108.04 %, large-image law 177.25 %
L/Lambda = 3: finite-L error 51.23 %, large-image law 59.08 %
L/Lambda = 10: finite-L error 17.02 %, large-image law 17.72 %
L/Lambda = 50: finite-L error 3.52 %, large-image law 3.54 %
25 pixels per side, spacing 4.00 nm: true error 5.66 %, if independent 5.66 %
50 pixels per side, spacing 2.00 nm: true error 3.58 %, if independent 2.83 %
100 pixels per side, spacing 1.00 nm: true error 3.52 %, if independent 1.41 %
400 pixels per side, spacing 0.25 nm: true error 3.52 %, if independent 0.35 %
bias from subtracting image mean: -0.126 %
bias from subtracting fitted plane: -0.377 %
simulated mean-subtraction bias: -0.121 %
simulated plane-subtraction bias: -0.362 %
blur width w: 1.0 nm
bias from blur: -33.3 %
correlation length after blur: 2.449 nm
relative error after blur: 4.34 %
instrument noise: 0.03 nm rms
bias from instrument noise: 1.00 %
silicon (001) step height a/4: 0.1358 nm
bias from rounding to atomic steps: 1.71 %
exponential covariance, large-image law: 2.507 %
exponential covariance, finite L: 2.484 %
done: every assertion held
```
